# Border-trap admittance through a gate oxide and its accumulation-capacitance dispersion

## Definitions and conventions

An oxide of thickness $t$ and permittivity $\varepsilon$ lies between an n-type semiconductor in accumulation, at $x=0$, and a metal gate, at $x=t$. Small signals vary as $e^{j\omega t'}$, where $t'$ is time. All capacitances and admittances are per unit area.

The small-signal potential $v(x)$ is measured from the Fermi level of the channel, so a positive $v$ lowers an electron's energy at $x$ by $qv$, with $q>0$. The electrons of the channel respond at once, with charge $-C_s v(0)$, where $C_s$ is real and held fixed.

The oxide contains border traps, defects that exchange electrons with the channel by tunnelling. Their density $N$, per volume and energy, is uniform. An empty trap at depth $x$ captures an electron at the rate $1/\tau$, with

$$\tau(x)=\tau_0e^{2\kappa x},\qquad \kappa=\frac{\sqrt{2m^*\phi}}{\hbar}.$$

Here $\phi$ is the barrier height above the Fermi level and $m^*$ the tunnelling mass. The factor 2 appears because the rate follows the squared amplitude of a wave decaying as $e^{-\kappa x}$. For now the barrier is constant, $\tau$ does not depend on trap energy, and neither traps nor channel exchange electrons with the gate.

The gate measures $Y=G+j\omega C$. It is convenient to use the complex capacitance

$$c=\frac{Y}{j\omega}=C-\frac{jG}{\omega}.$$

## The naive circuit and its first failure

The simplest scheme gives all traps one capture time. Its fault shows once the response of a trap is known.

Let $f$ be the occupation of a trap at energy $E$, and $u=(E-E_F)/kT$. Detailed balance fixes emission relative to capture:

$$\frac{df}{dt'}=\frac1\tau\left[(1-f)-fe^u\right].$$

In equilibrium the bracket vanishes, so $f_0=1/(1+e^u)$. Hence $1+e^u=1/f_0$ and $f_0e^u=1-f_0$. Linearizing, with $\delta u=-qv/kT$, gives

$$j\omega\,\delta f=\delta\!\left(\frac1\tau\right)\left[(1-f_0)-f_0e^u\right]+\frac1\tau\left[-\frac{\delta f}{f_0}+(1-f_0)\frac{qv}{kT}\right].$$

The first term is zero. A modulation of the channel density changes $1/\tau$, but capture and emission change together and no net current results at first order. This uses no Boltzmann approximation for the channel, so it holds for a degenerate one. Multiplying by $\tau f_0$ and collecting $\delta f$,

$$\delta f=\frac{f_0(1-f_0)}{1+j\omega\tau f_0}\frac{qv}{kT}.$$

The density of extra trapped electrons is $\int N\,\delta f\,dE$. Since $df_0/dE=-f_0(1-f_0)/kT$, and $f_0$ runs from 1 to 0 as $E$ rises,

$$\delta n=qNv\int_0^1\frac{df_0}{1+j\omega\tau f_0}=qNvL(\omega\tau),\qquad L(s)=\frac{\ln(1+js)}{js}.$$

Because $\ln(1+js)=\tfrac12\ln(1+s^2)+j\arctan s$,

$$L(s)=\frac{\arctan s}{s}-j\frac{\ln(1+s^2)}{2s}.$$

Slow modulation gives $L\to1$, fast modulation $L\to0$. As a test, the nonlinear rate equation was stepped in time at $s=0.5$ and $s=3$, with a drive of $0.01\,kT/q$ and a simultaneous 2 % modulation of the capture rate. Its first harmonic, summed over energy, agreed with $L$ to a relative error of $1\times10^{-4}$.

With one $\tau$, the fall of $L$ is centred near $\omega\tau=2$: $\mathrm{Re}\,L\simeq1-s^2/3$ for small $s$, and $\mathrm{Re}\,L\simeq\pi/(2s)$ for large $s$. The capacitance therefore falls in a localized step. In a control calculation with the example's parameters given below, all traps received $\tau=1/(2\pi\times10^4\ \mathrm{Hz})$. Over the six decades from 10 Hz to 10 MHz, the largest drop per decade was about $3\times10^4$ times the smallest. With $\tau=\tau_0e^{2\kappa x}$, and everything else unchanged, the ratio was 1.7. The spread of tunnelling times thus distributes the drop over all six decades instead of concentrating it in one step.

## The second failure: placing the traps at the interface

One might keep the distributed times but connect every trap in parallel with $C_s$ at $x=0$. This misplaces the charge. A trap deeper in the oxide feels a larger part of the gate potential, and its charge induces a larger charge on the gate. Poisson's equation must decide both effects.

The trapped charge density is $-q\,\delta n=-q^2NLv$, so

$$\varepsilon v''=q^2NL(\omega\tau)v.$$

The displacement along $+x$ is $-\varepsilon v'$. At the interface it equals the semiconductor charge $-C_sv(0)$, hence $\varepsilon v'(0)=C_sv(0)$. At the gate, Gauss's law gives the electrode charge $+\varepsilon v'(t)$. Define at every depth

$$c(x)=\frac{\varepsilon v'(x)}{v(x)}.$$

Then $c(0)=C_s$, and $c(t)$ is the measured complex capacitance. Differentiating,

$$c'=\frac{\varepsilon v''}{v}-\frac{\varepsilon v'^2}{v^2}=q^2NL(\omega\tau)-\frac{c^2}{\varepsilon}.$$

With $Y=j\omega c$, multiplication by $j\omega$ gives the distributed admittance equation:

$$\frac{dY}{dx}=-\frac{Y^2}{j\omega\varepsilon}+\frac{q^2N\ln(1+j\omega\tau)}{\tau},\qquad Y(0)=j\omega C_s.$$

The first term adds a thin slice of oxide in series; the second adds the traps of that slice in parallel.

## The integration scheme

Stepping $Y$ itself would carry a trivial factor $\omega$ through many decades. The equation for $c$ removes it. Frequency then enters through $\omega\tau_0$ alone, so a tenfold larger $\tau_0$ shifts the whole curve $c(\omega)$ down by one decade in frequency.

For each frequency the scheme is:

1. Choose a step $h$ that resolves the length $1/(2\kappa)$ over which $\tau$ grows by a factor $e$.
2. Evaluate $L$ at nodes and midpoints from its real and imaginary parts above, computing $\ln(1+s^2)$ with a function accurate for small $s^2$. This avoids the loss of digits that occurs when $1+s^2$ is rounded before the logarithm is taken.
3. Start from $c=C_s$. With $F(x,c)=q^2NL-c^2/\varepsilon$, form
$$k_1=F(x,c),\quad k_2=F(x+\tfrac h2,c+\tfrac h2k_1),$$
$$k_3=F(x+\tfrac h2,c+\tfrac h2k_2),\quad k_4=F(x+h,c+hk_3),$$
and advance $c$ by $h(k_1+2k_2+2k_3+k_4)/6$.
4. At $x=t$, read $C=\mathrm{Re}\,c$ and $G=-\omega\,\mathrm{Im}\,c$.

To see what happens to errors, perturb $c$ and $L$:

$$\delta c'=-\frac{2c}{\varepsilon}\delta c+q^2N\,\delta L.$$

Multiply by $v^2$ and use $v'=cv/\varepsilon$. The terms in $\delta c$ combine into a derivative, $(v^2\delta c)'=v^2q^2N\,\delta L$. Integration gives

$$\delta c(t)=\left[\frac{v(0)}{v(t)}\right]^2\delta C_s+\int_0^tq^2N\,\delta L\left[\frac{v(x)}{v(t)}\right]^2dx.$$

The squared potential ratio is the depth weight that the interface circuit misses. It also damps a starting error: in the example at 10 kHz the modulus of the first factor is 0.066.

## Two static limits and a moving front

If all traps follow, $L=1$, and the potential varies over the screening length $\lambda=\sqrt{\varepsilon/(q^2N)}$. Write $v=A\cosh(x/\lambda)+B\sinh(x/\lambda)$ and $c_\lambda=\varepsilon/\lambda$. The boundary condition gives $c_\lambda B=C_sA$. Inserting this in $c=\varepsilon v'/v$ and dividing numerator and denominator by $\cosh(x/\lambda)$,

$$c_{\rm st}(x)=c_\lambda\frac{C_s+c_\lambda\tanh(x/\lambda)}{c_\lambda+C_s\tanh(x/\lambda)}.$$

If all traps are frozen, $L=0$ and $d(1/c)/dx=1/\varepsilon$, so $1/C=1/C_s+t/\varepsilon$.

Between these limits, traps near the channel follow and deeper ones do not. The equivalent depth of full response is found from $dx=ds/(2\kappa s)$. With $s_0=\omega\tau_0$, and the upper limit extended to infinity because the front lies well inside the oxide,

$$x_f=\int_0^\infty\mathrm{Re}\,L\,dx=\frac1{2\kappa}\int_{s_0}^{\infty}\frac{\arctan s}{s^2}ds.$$

Integration by parts gives

$$x_f=\frac1{2\kappa}\left[\frac{\arctan s_0}{s_0}+\int_{s_0}^{\infty}\frac{ds}{s(1+s^2)}\right]=\frac1{2\kappa}\left[\frac{\arctan s_0}{s_0}+\frac12\ln\frac{1+s_0^2}{s_0^2}\right].$$

For $s_0\ll1$ this becomes

$$x_f\simeq\frac{1+\ln(1/\omega\tau_0)}{2\kappa}.$$

Now replace the gradual front by a sharp one at $x_f$:

$$\frac1C=\frac1{c_{\rm st}(x_f)}+\frac{t-x_f}{\varepsilon}.$$

Differentiate with respect to $x_f$, using $c_{\rm st}'=q^2N-c_{\rm st}^2/\varepsilon$:

$$-\frac1{C^2}\frac{dC}{dx_f}=-\frac{q^2N-c_{\rm st}^2/\varepsilon}{c_{\rm st}^2}-\frac1\varepsilon=-\frac{q^2N}{c_{\rm st}^2}.$$

Thus $dC/dx_f=q^2N(C/c_{\rm st})^2$. Beyond the front the displacement is constant, so $c_{\rm st}v(x_f)=Cv(t)$. The ratio $C/c_{\rm st}$ is therefore the fraction of the gate potential at the front:

$$w=\frac{v(x_f)}{v(t)}=1-\frac{C(t-x_f)}{\varepsilon}.$$

Since $dx_f/d\ln\omega=-1/(2\kappa)$,

$$-\frac{dC}{d\ln\omega}\simeq\frac{q^2N}{2\kappa}w^2.$$

The loss follows from the perturbation integral with $\delta L=j\,\mathrm{Im}\,L$, which is concentrated near the front, where the weight is about $w^2$. Its area, again for $s_0\ll1$, is

$$\int_0^\infty(-\mathrm{Im}\,L)\,dx=\frac1{2\kappa}\int_0^\infty\frac{\ln(1+s^2)}{2s^2}ds=\frac1{2\kappa}\int_0^\infty\frac{ds}{1+s^2}=\frac{\pi}{4\kappa}.$$

The middle step is an integration by parts whose boundary terms vanish. Therefore

$$\frac G\omega\simeq\frac{\pi}{4\kappa}q^2Nw^2\simeq-\frac\pi2\frac{dC}{d\ln\omega}.$$

These laws need $\omega\tau_0\ll1$, a front several lengths $1/(2\kappa)$ away from the gate, and a weight that changes little across the front.

## A 5 nm oxide

Take $t=5$ nm, relative permittivity 8, $C_s=2.5\ \mu$F/cm², $N=5\times10^{19}$ cm⁻³eV⁻¹, $\tau_0=10^{-10}$ s, $\phi=2$ eV and $m^*=0.25\,m_e$. Then $\varepsilon=7.083\ \mu$F/cm² nm, $q^2N=0.801\ \mu$F/cm² per nm, $\kappa=3.623$ nm⁻¹ and $\lambda=2.97$ nm. The frozen and fully following limits are 0.904 and 2.386 µF/cm².

At 10 kHz, $\omega\tau_0=6.28\times10^{-6}$ and

$$x_f=\frac{1+11.98}{7.245}=1.79\ \mathrm{nm},\qquad w=1-\frac{1.157\times3.209}{7.083}=0.476.$$

One decade moves the front by $\ln10/(2\kappa)=0.318$ nm. The predicted slope is $0.801\times0.318\times0.476^2=0.0576\ \mu$F/cm² per decade; the full integration gives 0.0583. The loss relation then gives $G/\omega=(\pi/2)(0.0583/2.303)=0.0398\ \mu$F/cm², against 0.0399 from the integration.

The interface circuit can be judged at the same front depth. It has $C_s+q^2Nx_f=2.5+0.801\times1.791=3.935\ \mu$F/cm² in series with $C_{\rm ox}=\varepsilon/t=1.417\ \mu$F/cm². The interface fraction of the gate potential is $1.417/(1.417+3.935)=0.265$. Its slope is $0.801\times0.318\times0.265^2=0.018\ \mu$F/cm² per decade, less than a third of the correct one for this model. With the other parameters fixed, no choice of $N$ repairs this. The circuit's slope, $(\ln10/2\kappa)\,q^2N\,[C_{\rm ox}/(C_{\rm ox}+C_s+q^2Nx_f)]^2$, is largest when $q^2Nx_f=C_{\rm ox}+C_s$, and there it is only $0.318\times1.417^2/(4\times3.917\times1.791)=0.023\ \mu$F/cm² per decade.

The full integration gives the following $C$ and $G/\omega$, listed with $x_f$ from the front formula:

| Frequency | $C$ (µF/cm²) | $G/\omega$ (µF/cm²) | $x_f$ (nm) |
|---|---:|---:|---:|
| 1 kHz | 1.219 | 0.0445 | 2.11 |
| 10 kHz | 1.157 | 0.0399 | 1.79 |
| 100 kHz | 1.102 | 0.0359 | 1.47 |
| 1 MHz | 1.052 | 0.0324 | 1.16 |

The successive drops are 0.062, 0.055 and 0.050 µF/cm², in total 0.167 µF/cm², or 16 % of $C$ at 1 MHz. They are not equal, because the front weight $w$ falls from 0.503 at 1 kHz to 0.429 at 1 MHz. The squared ratio, 1.37, matches the ratio of the local slopes, $0.0650/0.0475=1.37$. At these four frequencies the front model errs by at most 0.32 % in $C$ and 1.3 % in slope, relative to the full integration. The loss–slope relation errs by at most 0.27 % of $G/\omega$.

For an independent test, Poisson's equation was solved on 4000 cells and the charge supplied by the channel was counted. At the four frequencies it agreed with the integrated $c(t)$ to a relative error of $7\times10^{-9}$. At 10 kHz, the integration error relative to a 3200-step result fell from $2.3\times10^{-9}$ to $8.8\times10^{-12}\ \mu$F/cm² between 100 and 400 steps, an observed order of 4.0.

## Where channel-only exchange breaks down

The largest correction found comes from the gate. Suppose traps in the half of the oxide nearer the metal exchange with it, with the same $N$, $\tau_0$ and $\kappa$. The total drop from 1 kHz to 1 MHz then rises by 33 %.

The size can be understood from the circuit. A small admittance connected between depth $x$ and the gate carries a current proportional to $v(t)-v(x)$. By reciprocity, its effect on the terminal current contains the same factor again. Its weight is therefore $[1-v(x)/v(t)]^2$. At the front on the gate side, a distance $x_f$ from the metal, this is about $(Cx_f/\varepsilon)^2$. Relative to the channel weight $w^2$, it is $0.172^2/0.429^2=0.16$ at 1 MHz and $0.363^2/0.503^2=0.52$ at 1 kHz. These estimates bracket the computed 33 %. Neglecting the gate is safe when $Cx_f/\varepsilon\ll w$, which this thin oxide does not satisfy at any of the four frequencies: the ratio of the two sides is 0.72 at 1 kHz and still 0.40 at 1 MHz. The distributed equation is then still the correct solution of the channel-only model, but that model is incomplete.

Other assumptions were changed one at a time, with the remaining parameters fixed:

- A uniform field of 2 MV/cm lowers the barrier toward the gate, so the front lies deeper, where its weight is larger, and moves farther per decade. The total drop rises by 14 %. This leaves out the static charge of the filled traps, which would make the field nonuniform and change this figure.
- Changing $C_s$ by −20 % or +20 % changes the drop by +8 % or −6 %.
- A series resistance of $5\times10^{-3}\ \Omega$ cm² adds 2 %.
- A trap density proportional to $\exp(E/0.5\ \mathrm{eV})$, equal to $N$ at the Fermi level, adds 0.7 % at 300 K.
- A local drive of $kT/q$, at $\omega\tau=3$, lowers $|L|$ by 0.6 %.
- The capture rate was taken as independent of trap energy. If tunnelling is strictly elastic, a trap exchanges electrons only with channel states at its own energy, and $L$ is replaced by $1/(1+j\omega\tau)$. This lowers the total drop by about 5 %.

Direct tunnelling to the gate was estimated at 2 MV/cm with an assumed attempt rate of $10^{14}$ s⁻¹. It gives a conductance of $2.6\times10^{-5}$ S/cm², about 9 % of the trap conductance at 1 kHz. Since $G/\omega$ of the traps varies slowly, direct tunnelling alone would dominate the loss at this field below roughly 100 Hz. The estimate depends strongly on the field: it is about 26 times smaller at 1 MV/cm and about 35 times larger at 3 MV/cm, where it would exceed the trap conductance even at 1 kHz. This is not the whole leakage. Traps that exchange with both electrodes also pass a steady current from channel to gate. For elastic tunnelling with the same $\tau_0$ on both sides, its conductance at zero field is $q^2N\int dx/(\tau_c+\tau_g)=q^2N(\pi/4\kappa)/(\tau_0e^{\kappa t})=2.4\times10^{-5}$ S/cm², where $\tau_c$ and $\tau_g$ are the times for exchange with channel and gate. With channel states reaching 0.2 to 0.5 eV below the Fermi level, it is $3$–$4\times10^{-5}$ S/cm² at 1 MV/cm and $1.2$–$1.6\times10^{-4}$ S/cm² at 2 MV/cm. That is five to six times the direct term at 2 MV/cm, and it moves the crossover there to several hundred hertz. The fully following limit is thus a check on the equation, not a practical measurement: with the constant barrier, the front would reach the gate only near $\omega=5\times10^{-6}$ s⁻¹.

The parameters are rough values in the regime of an alumina gate oxide on n-type InGaAs, where accumulation dispersion of a few per cent per decade has been measured. The model gives about 5 % per decade. The 2 MV/cm field is a quarter of a rough breakdown field of 8 MV/cm. In a real device the barrier is tilted and the gate can exchange charge. Taken separately, these change the drop here by 14 % and by about a third. Together, at a uniform 2 MV/cm and with a barrier of 2 eV at the metal too, they raise it by about 41 %, less than the sum, because the barrier seen from the metal rises into the oxide and slows the exchange there. This figure keeps the split at mid-oxide. At this field, traps at the channel Fermi level exchange as fast with the gate as with the channel already at 2.29 nm, just beyond the 1 kHz front at 2.24 nm. For elastic tunnelling, letting each trap exchange with both electrodes gives about 33 % where the split gives 38 %. A metal with another barrier or trap density near it will give another figure. Capture may also need thermal activation, which changes $\tau_0$. A tenfold increase would lower the slope at 10 kHz from 0.058 to 0.053 µF/cm² per decade. A trap density extracted from the slope alone therefore inherits these uncertainties, as well as those in $\kappa$ and $C_s$. The numerical output below gives the remaining values.

## Values computed for the example and the checks

```
oxide thickness 5.0 nm, relative permittivity 8.0
C_s 2.50 uF/cm2, C_ox 1.4167 uF/cm2
trap density 5.0e+19 /(cm3 eV), tau0 1.0e-10 s
barrier 2.00 eV, tunnelling mass 0.25 m_e
temperature 300 K, kT 0.02585 eV
eps 7.0834 uF/cm2 nm, q^2 N 0.8011 uF/cm2/nm
kappa 3.6226 /nm, front shift per decade 0.3178 nm
trap screening length 2.9736 nm
all traps frozen: C 0.90426 uF/cm2
all traps following: C 2.38609 uF/cm2
f 1e+03 Hz: C 1.21882, G/omega 0.04449 uF/cm2
  front depth 2.1090 nm, v(front)/v(gate) 0.5026
  front-model C 1.21498 uF/cm2
  slope: full 0.06504, front 0.06430 uF/cm2 per decade
f 1e+04 Hz: C 1.15723, G/omega 0.03988 uF/cm2
  front depth 1.7912 nm, v(front)/v(gate) 0.4758
  front-model C 1.15371 uF/cm2
  slope: full 0.05832, front 0.05763 uF/cm2 per decade
f 1e+05 Hz: C 1.10188, G/omega 0.03591 uF/cm2
  front depth 1.4734 nm, v(front)/v(gate) 0.4514
  front-model C 1.09865 uF/cm2
  slope: full 0.05252, front 0.05188 uF/cm2 per decade
f 1e+06 Hz: C 1.05194, G/omega 0.03244 uF/cm2
  front depth 1.1556 nm, v(front)/v(gate) 0.4291
  front-model C 1.04897 uF/cm2
  slope: full 0.04747, front 0.04687 uF/cm2 per decade
drop 1e+03 to 1e+04 Hz: 0.06159 uF/cm2
drop 1e+04 to 1e+05 Hz: 0.05535 uF/cm2
drop 1e+05 to 1e+06 Hz: 0.04994 uF/cm2
total drop 1 kHz to 1 MHz 0.16687 uF/cm2, 15.86 % of C(1 MHz)
largest front-model error: C 0.315 %, slope 1.26 %
largest error of loss-slope relation 0.27 %
trap response, time stepping vs L: relative error 1.0e-04
Riccati vs Poisson: relative error 7.1e-09
RK4 error at 10 kHz: 100 steps 2.3e-09, 400 steps 8.8e-12 uF/cm2
observed order 4.01
starting-error factor at 10 kHz, modulus 0.0659
largest/smallest decade drop, 10 Hz to 10 MHz:
  distributed tau 1.71, one tau 29412.4
neglected effects, change of total drop:
  barrier tilt at 2.0 MV/cm: +13.65 %
  traps near gate follow gate: +32.61 %
  density ~ exp(E/0.5 eV): +0.72 %
  C_s lower by 20 %: +8.04 %; higher by 20 %: -6.28 %
  series resistance 5e-03 ohm cm2: +1.97 %
local drive of kT/q at omega tau = 3: |L| changes -0.59 %
leakage conductance 2.58e-05, trap G(1 kHz) 2.80e-04 S/cm2
field / rough breakdown field (8 MV/cm): 0.25
```
